# Participation number of an exponentially localized lattice mode: a numerical check

```python
# Result under test: for u_n = exp(-|n|/xi) on all integer sites n,
#   P = (sum u^2)^2 / sum u^4 = 2 c^3/(1 + c^2),  c = coth(1/xi),
# and P = 2 xi - 4/(3 xi) + O(xi^-3) for large xi.
# xi: amplitude decay length in sites; P: participation number.
# Example: acoustic cavity mode of a GaAs/AlAs quarter-wave superlattice.
# Z: acoustic impedance; r: ratio of peak displacements of successive sites.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def participation(u):
    u = np.asarray(u, dtype=float)
    return np.sum(u**2)**2 / np.sum(u**4)


def closed_form(xi):
    c = 1 / np.tanh(1 / xi)
    return 2 * c**3 / (1 + c**2)


def direct_modes(xi):
    n = np.arange(-int(40 * xi) - 40, int(40 * xi) + 41)
    return n, np.exp(-np.abs(n) / xi)


# Closed form and both partial sums against explicit summation
for xi in (0.3, 0.7, 1.0, 2.0, 5.0, 10.0, 50.0):
    n, u = direct_modes(xi)
    assert abs(np.sum(u**2) * np.tanh(1 / xi) - 1) < 1e-11
    assert abs(np.sum(u**4) * np.tanh(2 / xi) - 1) < 1e-11
    assert abs(participation(u) / closed_form(xi) - 1) < 1e-11
    assert abs(participation(u * (-1.0)**n) / participation(u) - 1) < 1e-12

# Large-xi correction from explicit high-precision sums
mp.mp.dps = 30
for xi in (20, 40):
    s2 = 1 + 2 * mp.fsum(mp.e**(-mp.mpf(2 * k) / xi) for k in range(1, 40 * xi))
    s4 = 1 + 2 * mp.fsum(mp.e**(-mp.mpf(4 * k) / xi) for k in range(1, 40 * xi))
    p_sum = s2**2 / s4
    assert abs((2 * xi - p_sum) * xi - mp.mpf(4) / 3) < 3.0 / xi**2
    remainder = (p_sum - 2 * xi + mp.mpf(4) / (3 * xi)) * xi**3
    assert abs(remainder - mp.mpf(118) / 45) < 0.05
n, u = direct_modes(0.05)
assert abs(participation(u) - 1) < 1e-12

# Generic oscillation beneath a broad envelope
n, u = direct_modes(400.0)
oscillation_factor = participation(u * np.cos(1.0 * n)) / 800.0
assert abs(oscillation_factor - 2 / 3) < 2e-3

# Rough typical material data and chosen design values
rho_ga, v_ga = 5320.0, 4730.0
rho_al, v_al = 3760.0, 5650.0
freq, pairs, temperature = 0.2e12, 20, 300.0
thickness_sd, life_anh, monolayer = 0.1e-9, 0.5e-9, 0.283e-9
z_ga, z_al = rho_ga * v_ga, rho_al * v_al
d_ga, d_al = v_ga / (4 * freq), v_al / (4 * freq)
period = d_ga + d_al
r = z_al / z_ga
xi = 1 / np.log(1 / r)
p_model = closed_form(xi)


def cavity_mode(n_pairs, sd=0.0, rng=None, m=10):
    """Gap mode from the discretized wave equation with clamped ends.
    Time unit: travel time through one ideal quarter-wave layer."""
    layers = ['A', 'G'] * n_pairs + ['A', 'A'] + ['G', 'A'] * n_pairs
    z = np.array([z_al if s == 'A' else z_ga for s in layers]) / z_ga
    d = np.array([d_al if s == 'A' else d_ga for s in layers])
    tau = np.ones(len(layers))
    if rng is not None:
        tau += rng.normal(0.0, sd, len(layers)) / d
    ze, h = np.repeat(z, m), np.repeat(tau / m, m)
    stiff, mass_half = ze / h, ze * h / 2
    mass = mass_half[:-1] + mass_half[1:]
    diag = (stiff[:-1] + stiff[1:]) / mass
    off = -stiff[1:-1] / np.sqrt(mass[:-1] * mass[1:])
    w0 = np.pi / 2
    val, vec = eigh_tridiagonal(diag, off, select='v',
                                select_range=((0.955 * w0)**2, (1.045 * w0)**2))
    assert len(val) > 0
    best = None
    for k in range(len(val)):
        disp = np.concatenate(([0.0], vec[:, k] / np.sqrt(mass), [0.0]))
        element_energy = mass_half * (disp[:-1]**2 + disp[1:]**2)
        energy = element_energy.reshape(-1, 2 * m).sum(axis=1)
        share = energy[n_pairs] / energy.sum()
        if best is None or share > best[0]:
            peaks = np.array([np.max(np.abs(disp[2*m*j:2*m*(j+1)+1]))
                              for j in range(2 * n_pairs + 1)])
            best = (share, peaks, energy, np.sqrt(val[k]) / w0)
    return best[1:]


peaks, energy, rel_freq = cavity_mode(40)
r_numeric = peaks[41:51] / peaks[40:50]
assert np.max(np.abs(r_numeric - r)) < 1e-6
p_numeric = participation(peaks)
assert abs(p_numeric / p_model - 1) < 1e-5
assert abs(rel_freq - 1) < 2e-3  # grid dispersion of ten elements per layer

# Energy weighting: numerical site energies against layer energies
p_energy = np.sum(energy)**2 / np.sum(energy**2)
sites = np.arange(-40, 41)
layer_energy = np.where(sites == 0, 2 * z_al, z_al + z_ga) * r**(2.0 * np.abs(sites))
p_energy_formula = layer_energy.sum()**2 / np.sum(layer_energy**2)
assert abs(p_energy / p_energy_formula - 1) < 1e-5

# Finite mirrors and leakage into GaAs on both sides
finite_sites = np.arange(-pairs, pairs + 1)
p_finite = participation(r**np.abs(finite_sites).astype(float))
quarter_time = 1 / (4 * freq)
weights = np.where(finite_sites == 0, 2 * z_al, z_al + z_ga)
stored = 0.25 * quarter_time * np.sum(weights * r**(2.0 * np.abs(finite_sites)))
outgoing = 2 * 0.5 * z_ga * (z_al / z_ga * r**pairs)**2
life_leak = stored / outgoing


def outgoing_mismatch(w):
    disp, stress = 1.0 + 0j, 0.0 + 0j
    c, s = np.cos(w * np.pi / 2), np.sin(w * np.pi / 2)
    for z in [r] + [1.0, r] * pairs:
        disp, stress = disp * c + stress * s / z, -z * s * disp + c * stress
    return stress - 1j * disp


w = 1.0 + 0j
for _ in range(40):
    slope = (outgoing_mismatch(w + 1e-7) - outgoing_mismatch(w - 1e-7)) / 2e-7
    step = outgoing_mismatch(w) / slope
    w -= step
    if abs(step) < 1e-13:
        break
assert abs(outgoing_mismatch(w)) < 1e-8 and w.imag < 0
life_resonance = 1 / (2 * abs(w.imag) * 2 * np.pi * freq)
assert abs(life_leak / life_resonance - 1) < 0.02

# Stop-band half width from the transfer matrix of one pair


def half_trace(w):
    t = w * np.pi / 2
    return np.cos(t)**2 - 0.5 * (r + 1 / r) * np.sin(t)**2


edge = brentq(lambda w: half_trace(w) + 1, 0.7, 0.999)
half_gap = (1 - edge) * freq
gap_formula = 2 / np.pi * np.arcsin((1 - r) / (1 + r)) * freq
assert abs(half_gap / gap_formula - 1) < 1e-8

# Thickness disorder
rng = np.random.default_rng(7)
p_random, f_random = [], []
for _ in range(100):
    pk, en, fr = cavity_mode(30, thickness_sd, rng)
    p_random.append(participation(pk))
    f_random.append(fr)
assert 0.8 < np.mean(p_random) / p_model < 1.25

# Damping, atomic discreteness and thermal occupation
width_anh = 1 / (2 * np.pi * life_anh)
phase = np.pi * monolayer * freq / v_ga
discreteness = 1 - np.sin(phase) / phase
occupation = 1 / np.expm1(const.h * freq / (const.k * temperature))

print("Explicit sums: xi (sites), P (sites), 2 xi (sites), P/(2 xi)")
for x in (0.3, 1.0, 2.0, 5.0, 10.0, 50.0):
    ps = participation(direct_modes(x)[1])
    print(f"  {x:5.1f}  {ps:9.4f}  {2*x:7.1f}  {ps/(2*x):.5f}")
print(f"P/(2 xi) with cos(n) oscillation, xi = 400: {oscillation_factor:.4f}")
print(f"GaAs density, rough: {rho_ga/1000:.2f} g/cm3")
print(f"GaAs sound speed, rough: {v_ga/1000:.2f} km/s")
print(f"AlAs density, rough: {rho_al/1000:.2f} g/cm3")
print(f"AlAs sound speed, rough: {v_al/1000:.2f} km/s")
print(f"Frequency: {freq/1e12:.2f} THz")
print(f"GaAs impedance: {z_ga/1e6:.2f} 10^6 kg/(m2 s)")
print(f"AlAs impedance: {z_al/1e6:.2f} 10^6 kg/(m2 s)")
print(f"GaAs layer thickness: {d_ga*1e9:.2f} nm")
print(f"AlAs layer thickness: {d_al*1e9:.2f} nm")
print(f"AlAs spacer thickness: {2*d_al*1e9:.2f} nm")
print(f"Period: {period*1e9:.2f} nm")
print(f"Amplitude ratio r per pair: {r:.4f}")
print(f"Decay length xi: {xi:.3f} sites")
print(f"Decay length xi times period: {xi*period*1e9:.1f} nm")
print(f"coth(1/xi): {1/np.tanh(1/xi):.4f}")
print(f"coth(2/xi): {1/np.tanh(2/xi):.4f}")
print(f"P, closed form: {p_model:.3f} sites")
print(f"P, diagonalized wave equation: {p_numeric:.3f} sites")
print(f"Limit 2 xi: {2*xi:.3f} sites")
print(f"Correction 4/(3 xi): {4/(3*xi):.3f} sites")
print(f"2 xi - 4/(3 xi): {2*xi-4/(3*xi):.3f} sites")
print(f"Excess of 2 xi over P: {100*(2*xi/p_model-1):.2f} %")
print(f"P times period: {p_model*period*1e9:.1f} nm")
print(f"P weighted by energy: {p_energy:.3f} sites")
print(f"Mirror pairs on each side: {pairs}")
print(f"P with finite mirrors: {p_finite:.3f} sites")
print(f"Leakage lifetime, energy over power: {life_leak*1e9:.2f} ns")
print(f"Leakage lifetime, complex resonance: {life_resonance*1e9:.2f} ns")
print(f"Thickness error, standard deviation: {thickness_sd*1e9:.2f} nm")
print(f"P with thickness errors, mean of 100: {np.mean(p_random):.2f} sites")
print(f"P with thickness errors, spread: {np.std(p_random):.2f} sites")
print(f"Frequency spread from errors: {np.std(f_random)*freq/1e9:.2f} GHz")
print(f"Stop-band half width: {half_gap/1e9:.2f} GHz")
print(f"Temperature: {temperature:.0f} K")
print(f"Anharmonic lifetime, rough assumption: {life_anh*1e9:.2f} ns")
print(f"Anharmonic linewidth: {width_anh/1e9:.2f} GHz")
print(f"Monolayer thickness, rough: {monolayer*1e9:.3f} nm")
print(f"Frequency drop in a chain with one mass per monolayer: {100*discreteness:.3f} %")
print(f"Thermal occupation of the mode: {occupation:.1f} quanta")
print("verified")
```

Printed output:

```
Explicit sums: xi (sites), P (sites), 2 xi (sites), P/(2 xi)
    0.3     1.0051      0.6  1.67517
    1.0     1.6620      2.0  0.83102
    2.0     3.5663      4.0  0.89158
    5.0     9.7530     10.0  0.97530
   10.0    19.8692     20.0  0.99346
   50.0    99.9734    100.0  0.99973
P/(2 xi) with cos(n) oscillation, xi = 400: 0.6666
GaAs density, rough: 5.32 g/cm3
GaAs sound speed, rough: 4.73 km/s
AlAs density, rough: 3.76 g/cm3
AlAs sound speed, rough: 5.65 km/s
Frequency: 0.20 THz
GaAs impedance: 25.16 10^6 kg/(m2 s)
AlAs impedance: 21.24 10^6 kg/(m2 s)
GaAs layer thickness: 5.91 nm
AlAs layer thickness: 7.06 nm
AlAs spacer thickness: 14.12 nm
Period: 12.97 nm
Amplitude ratio r per pair: 0.8442
Decay length xi: 5.906 sites
Decay length xi times period: 76.6 nm
coth(1/xi): 5.9622
coth(2/xi): 3.0649
P, closed form: 11.598 sites
P, diagonalized wave equation: 11.598 sites
Limit 2 xi: 11.812 sites
Correction 4/(3 xi): 0.226 sites
2 xi - 4/(3 xi): 11.586 sites
Excess of 2 xi over P: 1.84 %
P times period: 150.5 nm
P weighted by energy: 11.900 sites
Mirror pairs on each side: 20
P with finite mirrors: 11.576 sites
Leakage lifetime, energy over power: 4.15 ns
Leakage lifetime, complex resonance: 4.15 ns
Thickness error, standard deviation: 0.10 nm
P with thickness errors, mean of 100: 11.64 sites
P with thickness errors, spread: 0.04 sites
Frequency spread from errors: 0.59 GHz
Stop-band half width: 10.77 GHz
Temperature: 300 K
Anharmonic lifetime, rough assumption: 0.50 ns
Anharmonic linewidth: 0.32 GHz
Monolayer thickness, rough: 0.283 nm
Frequency drop in a chain with one mass per monolayer: 0.024 %
Thermal occupation of the mode: 30.8 quanta
verified
```
